# Potential of an electron trapped at a silica–hafnia interface: a numerical check

```python
"""
Result under test: an electron on the plane between two dielectric half-spaces
(silica below, z < 0; hafnia above, z > 0) gives at distance r, in any direction,
    V(r) = -e / (4 pi eps0 eps_mean r),  eps_mean = (eps_silica + eps_hafnia)/2.
The independent road is a finite-volume solution of div(eps grad V) = -charge/eps0
in cylindrical coordinates (rho, z). Lengths are in nm and potentials in V.
The same solver checks formulas for a displaced electron and for thin films
between silicon and a metal gate, which size what the half-space model neglects.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.sparse import diags
from scipy.sparse.linalg import spsolve
from scipy.special import j0

EPS_SILICA, EPS_HAFNIA, EPS_SILICON = 3.9, 22.0, 11.7
DISTANCE = 2.0                                   # nm
SOURCE = const.e / const.epsilon_0 * 1e9         # e/eps0 in V nm
COULOMB = SOURCE / (4 * np.pi)                   # e/(4 pi eps0) in V nm
EPS_MEAN = (EPS_SILICA + EPS_HAFNIA) / 2
KAPPA = (EPS_SILICA - EPS_HAFNIA) / (EPS_SILICA + EPS_HAFNIA)


def half_space_potential(r, eps_a=EPS_SILICA, eps_b=EPS_HAFNIA):
    return -COULOMB / ((eps_a + eps_b) / 2 * r)


def displaced_in_silica(distance_charge, distance_mirror):
    """Potential in silica of an electron that also lies in silica."""
    return -COULOMB / EPS_SILICA * (1 / distance_charge + KAPPA / distance_mirror)


def film_potential(rho, t_silica, t_hafnia, eps_below):
    """Interface potential: metal above hafnia, medium eps_below under silica."""
    total = EPS_SILICA + EPS_HAFNIA

    def difference(k):
        t = np.tanh(k * t_silica)
        lower = EPS_SILICA * (eps_below + EPS_SILICA * t) / (EPS_SILICA + eps_below * t)
        upper = EPS_HAFNIA / np.tanh(k * t_hafnia)
        return j0(k * rho) * (1 / (lower + upper) - 1 / total)

    k_max = 20 / min(t_silica, t_hafnia)
    integral = quad(difference, 0, k_max, limit=500)[0]
    return -SOURCE / (2 * np.pi) * (integral + 1 / (total * rho))


def solve_poisson(rho, z, eps, z_charge):
    """Electron on the axis at z_charge; outer boundary grounded.
    eps holds one permittivity per z interval. Returns V[z, rho] and the
    upward flux of eps*E through each z interval."""
    mid = (rho[1:] + rho[:-1]) / 2
    inner = np.concatenate(([0.0], mid[:-1]))
    area = np.pi * (mid**2 - inner**2)
    dz = np.diff(z)
    link_z = np.outer(eps / dz, area)
    eps_height = (eps[:-1] * dz[:-1] + eps[1:] * dz[1:]) / 2
    link_r = np.outer(eps_height, 2 * np.pi * mid / np.diff(rho))
    diagonal = link_z[:-1] + link_z[1:] + link_r
    diagonal[:, 1:] += link_r[:, :-1]
    side = link_r.copy()
    side[:, -1] = 0.0
    side = -side.ravel()[:-1]
    vertical = -link_z[1:-1].ravel()
    width = len(mid)
    matrix = diags([diagonal.ravel(), side, side, vertical, vertical],
                   [0, 1, -1, width, -width], format="csc")
    charge = np.zeros_like(diagonal)
    charge[nearest(z, z_charge) - 1, 0] = -SOURCE
    inside = spsolve(matrix, charge.ravel(), permc_spec="MMD_AT_PLUS_A")
    v = np.zeros((len(z), len(rho)))
    v[1:-1, :-1] = inside.reshape(diagonal.shape)
    flux_up = (link_z * (v[:-1, :-1] - v[1:, :-1])).sum(axis=1)
    return v, flux_up


def nearest(nodes, x):
    return int(np.argmin(abs(nodes - x)))


def close(a, b, tolerance):
    return abs(a - b) <= tolerance * abs(b)


# Grid: 0.05 nm steps up to 3 nm, then stretched to beyond 2000 nm
STEP = 0.05
arm = list(np.arange(61) * STEP)
step = STEP
while arm[-1] < 2000:
    step *= 1.1
    arm.append(arm[-1] + step)
arm = np.array(arm)
z_all = np.concatenate((-arm[:0:-1], arm))
z_mid = (z_all[1:] + z_all[:-1]) / 2
eps_half = np.where(z_mid < 0, EPS_SILICA, EPS_HAFNIA)

# Half-spaces with the electron on the interface; 1 % allows for grid and far wall
v_answer = half_space_potential(DISTANCE)
v_grid, flux = solve_poisson(arm, z_all, eps_half, 0.0)
directions = [(2.0, 0.0), (0.0, 2.0), (0.0, -2.0), (1.2, 1.6), (1.2, -1.6)]
grid_values = [v_grid[nearest(z_all, z), nearest(arm, p)] for p, z in directions]
for value in grid_values:
    assert close(value, v_answer, 0.01)
assert round(abs(v_answer) * 1e3) == 56

field = abs(v_answer) / DISTANCE                 # V/nm
i_rho, i_zero = nearest(arm, DISTANCE), nearest(z_all, 0.0)
slope = (v_grid[i_zero, i_rho + 1] - v_grid[i_zero, i_rho - 1]) / (2 * STEP)
assert close(slope, field, 0.01)

# Flux through planes 1 nm above and below: shares of D, and net charge from E
flux_hafnia = -flux[nearest(z_mid, 1.025)] / SOURCE
flux_silica = flux[nearest(z_mid, -1.025)] / SOURCE
share_hafnia = EPS_HAFNIA / (EPS_SILICA + EPS_HAFNIA)
net_grid = flux_hafnia / EPS_HAFNIA + flux_silica / EPS_SILICA
assert close(flux_hafnia, share_hafnia, 0.01)
assert close(flux_silica, 1 - share_hafnia, 0.01)
assert close(net_grid, 1 / EPS_MEAN, 0.01)

# Electron displaced by 0.2 nm; field point 2 nm straight below it, in silica
SHIFT = 0.2
v_in_silica = displaced_in_silica(DISTANCE, DISTANCE + 2 * SHIFT)
v_shift, _ = solve_poisson(arm, z_all, eps_half, -SHIFT)
assert close(v_shift[nearest(z_all, -SHIFT - DISTANCE), 0], v_in_silica, 0.01)
across = half_space_potential(np.hypot(DISTANCE, SHIFT))
assert close(v_shift[i_zero, i_rho], across, 0.01)
v_shift, _ = solve_poisson(arm, z_all, eps_half, SHIFT)
v_in_hafnia = half_space_potential(DISTANCE)
assert close(v_shift[nearest(z_all, SHIFT - DISTANCE), 0], v_in_hafnia, 0.01)

# Thin films: 1 nm silica, 2 nm hafnia, metal gate; silicon inverted or depleted
T_SILICA, T_HAFNIA, CONDUCTOR = 1.0, 2.0, 1e12
v_inverted = film_potential(DISTANCE, T_SILICA, T_HAFNIA, CONDUCTOR)
v_depleted = film_potential(DISTANCE, T_SILICA, T_HAFNIA, EPS_SILICON)
v_thick = film_potential(DISTANCE, 20.0, 20.0, CONDUCTOR)
top = nearest(z_all, T_HAFNIA) + 1
for bottom, formula in [(nearest(z_all, -T_SILICA), v_inverted), (0, v_depleted)]:
    z_film = z_all[bottom:top]
    centre = (z_film[1:] + z_film[:-1]) / 2
    eps_film = np.where(centre > 0, EPS_HAFNIA,
                        np.where(centre > -T_SILICA, EPS_SILICA, EPS_SILICON))
    v_film, _ = solve_poisson(arm, z_film, eps_film, 0.0)
    assert close(v_film[nearest(z_film, 0.0), i_rho], formula, 0.02)

# Tunnelling out through the silica film: rough barrier, mass and attempt rate
BARRIER, MASS, ATTEMPT = 3.0, 0.5, 1e13          # eV, electron masses, 1/s


def wave_number(energy):                         # 1/nm
    return np.sqrt(2 * MASS * const.m_e * energy * const.e) / const.hbar * 1e-9


def exact_transmission(thickness, kinetic=1.0):
    """Rectangular barrier, from continuity of the wave and its slope."""
    k, q = wave_number(kinetic), wave_number(BARRIER)
    grow, decay, out = np.exp(q * thickness), np.exp(-q * thickness), 1j * k
    system = np.array([[1, -1, -1, 0], [-out, -q, q, 0],
                       [0, grow, decay, -1], [0, q * grow, -q * decay, -out]])
    return abs(np.linalg.solve(system, np.array([-1, -out, 0, 0]))[3])**2


decay_rate = 2 * wave_number(BARRIER)
exact_rate = np.log(exact_transmission(0.9) / exact_transmission(1.1)) / 0.2
assert close(exact_rate, decay_rate, 0.001)
escape_factor = np.exp(-decay_rate * T_SILICA)
escape_time = 1 / (ATTEMPT * escape_factor)

thermal = const.k * 300 / const.e
OPT_SILICA, OPT_HAFNIA = 2.1, 4.0                # rough electronic permittivities


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def show_mv(label, volts):
    print(f"{label}: {volts * 1e3:.1f} mV")


show("permittivity of silica", EPS_SILICA)
show("permittivity of hafnia", EPS_HAFNIA)
show("distance", DISTANCE, "nm")
show("e/(4 pi eps0)", COULOMB, "V nm", 5)
show("mean permittivity", EPS_MEAN)
show_mv("POTENTIAL at the distance, half-spaces", v_answer)
for (p, z), value in zip(directions, grid_values):
    show_mv(f"grid solution at rho={p} nm, z={z} nm", value)
v_silica_only = half_space_potential(DISTANCE, EPS_SILICA, EPS_SILICA)
v_hafnia_only = half_space_potential(DISTANCE, EPS_HAFNIA, EPS_HAFNIA)
show_mv("silica everywhere", v_silica_only)
show_mv("hafnia everywhere", v_hafnia_only)
show_mv("average of these two (wrong)", (v_silica_only + v_hafnia_only) / 2)
show("share of D flux in hafnia, formula", share_hafnia)
show("share of D flux in hafnia, grid", flux_hafnia)
show("net charge magnitude, formula", 1 / EPS_MEAN, "e")
show("net charge magnitude, grid", net_grid, "e")
show("field at the distance", field * 10, "MV/cm", 3)
show("image factor kappa", KAPPA)
show("displacement of electron", SHIFT, "nm")
show_mv("displaced into silica, 2 nm below electron", v_in_silica)
show_mv("displaced into hafnia, 2 nm below electron", v_in_hafnia)
show("silica film thickness", T_SILICA, "nm")
show("hafnia film thickness", T_HAFNIA, "nm")
show("permittivity of silicon", EPS_SILICON)
show_mv("film stack, silicon inverted (conductor)", v_inverted)
show_mv("film stack, silicon depleted (dielectric)", v_depleted)
show("half-space / inverted stack", v_answer / v_inverted, "", 3)
show("half-space / depleted stack", v_answer / v_depleted, "", 3)
show_mv("both films 20 nm, conductors outside", v_thick)
for eps_rough in (18.0, 25.0):
    show_mv(f"hafnia permittivity {eps_rough:.0f} instead",
            half_space_potential(DISTANCE, EPS_SILICA, eps_rough))
show("rough electronic permittivity, silica", OPT_SILICA)
show("rough electronic permittivity, hafnia", OPT_HAFNIA)
show_mv("electronic response only",
        half_space_potential(DISTANCE, OPT_SILICA, OPT_HAFNIA))
for name, limit in (("hafnia", 4.0), ("silica", 10.0)):
    radius = np.sqrt(COULOMB / EPS_MEAN / (limit / 10))
    show(f"radius where field is {limit:.0f} MV/cm (rough {name} limit)",
         radius, "nm", 2)
show_mv("thermal voltage at 300 K", thermal)
show("potential magnitude / thermal voltage", abs(v_answer) / thermal, "", 3)
show("rough tunnel barrier", BARRIER, "eV")
show("rough tunnel mass", MASS, "electron masses")
show("rough attempt rate", ATTEMPT, "1/s")
show("tunnel decay rate, formula", decay_rate, "1/nm")
show("tunnel decay rate, wave matching", exact_rate, "1/nm")
show("tunnel factor through silica film", escape_factor, "", 2)
show("order of escape time through silica film", escape_time, "s", 1)
print("tests ok")
```

It prints:

```
permittivity of silica: 3.9
permittivity of hafnia: 22
distance: 2 nm
e/(4 pi eps0): 1.44 V nm
mean permittivity: 12.95
POTENTIAL at the distance, half-spaces: -55.6 mV
grid solution at rho=2.0 nm, z=0.0 nm: -55.5 mV
grid solution at rho=0.0 nm, z=2.0 nm: -55.5 mV
grid solution at rho=0.0 nm, z=-2.0 nm: -55.5 mV
grid solution at rho=1.2 nm, z=1.6 nm: -55.5 mV
grid solution at rho=1.2 nm, z=-1.6 nm: -55.5 mV
silica everywhere: -184.6 mV
hafnia everywhere: -32.7 mV
average of these two (wrong): -108.7 mV
share of D flux in hafnia, formula: 0.8494
share of D flux in hafnia, grid: 0.8489
net charge magnitude, formula: 0.07722 e
net charge magnitude, grid: 0.07717 e
field at the distance: 0.278 MV/cm
image factor kappa: -0.6988
displacement of electron: 0.2 nm
displaced into silica, 2 nm below electron: -77.1 mV
displaced into hafnia, 2 nm below electron: -55.6 mV
silica film thickness: 1 nm
hafnia film thickness: 2 nm
permittivity of silicon: 11.7
film stack, silicon inverted (conductor): -18.6 mV
film stack, silicon depleted (dielectric): -22.3 mV
half-space / inverted stack: 2.99
half-space / depleted stack: 2.5
both films 20 nm, conductors outside: -51.7 mV
hafnia permittivity 18 instead: -65.8 mV
hafnia permittivity 25 instead: -49.8 mV
rough electronic permittivity, silica: 2.1
rough electronic permittivity, hafnia: 4
electronic response only: -236.1 mV
radius where field is 4 MV/cm (rough hafnia limit): 0.53 nm
radius where field is 10 MV/cm (rough silica limit): 0.33 nm
thermal voltage at 300 K: 25.9 mV
potential magnitude / thermal voltage: 2.15
rough tunnel barrier: 3 eV
rough tunnel mass: 0.5 electron masses
rough attempt rate: 1e+13 1/s
tunnel decay rate, formula: 12.55 1/nm
tunnel decay rate, wave matching: 12.55 1/nm
tunnel factor through silica film: 3.5e-06
order of escape time through silica film: 3e-08 s
tests ok
```
